# Electron density of a point charge with all bound states filled: verification in Python

```python
# Heilmann-Lieb density: sum over all bound states of a point charge Z, q spin states.
# rho_Z(r) = q (Z/a)^3 rho(x), x = Z r/a, a = Bohr radius, s = sqrt(8x), u_n = x R_n0.
# Under test: rho_n' = -2 R_n0^2/(4 pi); 4 pi rho_n = u'^2 + (2/x - 1/n^2) u^2;
# rho(0) = zeta(3)/pi; n^3 rho_n -> (J0^2 + J1^2)/pi; K = sum u_n^2 as a contour integral
# of the s-wave resolvent g(x,E);
# pi s K/4 = 1 - 5/(24 s^2) + 3 cos2s/(2s) - 9 sin2s/(40 s^2) + ...
# pi^2 s^3 rho/16 = 2/3 - 1/(12 s^2) - 3 sin2s/(2 s^2) + 141 cos2s/(40 s^3) + ...
# and the leading term equals the Thomas-Fermi density of the bare Coulomb field.
import numpy as np, sympy as sp, mpmath as mp
from scipy import special as sf, constants as C
from scipy.integrate import solve_ivp, quad
pi = np.pi

# exact radial functions R = P exp(-x/n), normalised by exact integration
x = sp.symbols('x', positive=True)
def zero(e):
    e = sp.expand(e)
    return all(abs(sp.N(e.subs(x, v), 40)) < 1e-28 for v in (sp.Rational(1, 3), 2, 7))
def moment(poly, n):
    return sum(c*sp.factorial(k)*sp.Rational(n, 2)**(k+1) for (k,), c in sp.Poly(poly, x).terms())
for n in range(1, 6):
    P = []
    for l in range(n):
        w = sp.expand(x**l*sp.assoc_laguerre(n-l-1, 2*l+1, 2*x/n))
        P.append(sp.expand(w/sp.sqrt(moment(sp.expand(w**2*x**2), n))))
    P.append(sp.Integer(0))
    D = lambda f: sp.diff(f, x) - f/n
    c = lambda l: sp.sqrt(sp.Rational(1, l*l) - sp.Rational(1, n*n))
    for l in range(n):
        U = x*P[l]
        assert zero(D(D(U)) - (l*(l+1)/x**2 - 2/x + sp.Rational(1, n*n))*U)
        assert zero(D(P[l]) - (l/x - sp.Rational(1, l+1))*P[l] + c(l+1)*P[l+1])
        if l > 0:
            assert zero(D(P[l]) - (sp.Rational(1, l) - (l+1)/x)*P[l] - c(l)*P[l-1])
    shell = sp.expand(sum((2*l+1)*P[l]**2 for l in range(n)))
    assert zero(sp.diff(shell, x) - 2*shell/n + 2*P[0]**2)
    U = x*P[0]
    assert zero(shell - D(U)**2 - (2/x - sp.Rational(1, n*n))*U**2)
    assert shell.subs(x, 0) == sp.Rational(4, n**3)

def scaled_shell(n, r):
    """n^3 rho_n and n^3 u_n^2 from the closed form"""
    z = 2.0*r/n
    e = np.exp(-z/2)
    L1 = e*sf.eval_genlaguerre(n-1, 1.0, z)
    dv = 2*(e*sf.eval_laguerre(n-1, z) - z*L1/(2*n))
    return (dv**2 + (4*z/n - (z/n)**2)*L1**2)/(4*pi), (z*L1)**2

for r in (5.0, 300.0, 2500.0):      # explicit sum over l for n = 40
    n = 40; l = np.arange(n); z = 2*r/n
    lg = 3*np.log(2/n) + sf.gammaln(n-l) - np.log(2*n) - sf.gammaln(n+l+1) - z + 2*l*np.log(z)
    direct = np.sum((2*l+1)*np.exp(lg)*sf.eval_genlaguerre(n-l-1, 2.0*l+1, z)**2)/(4*pi)
    assert abs(direct*n**3/scaled_shell(np.array([n]), r)[0][0] - 1) < 1e-9

f, _ = scaled_shell(np.arange(1, 61)[:, None], np.linspace(0, 30, 301)[None, :])
assert np.all(np.diff(f, axis=1) < 1e-14) and f.max() < 1/pi + 1e-14 and f.min() > -1e-14

def limit_shell(r):
    s = np.sqrt(8*r)
    return (sf.j0(s)**2 + sf.j1(s)**2)/pi, (s*sf.j1(s)/2)**2
fa = scaled_shell(np.array([200, 400]), 5.0)[0] - limit_shell(5.0)[0]
assert abs(fa[0]/fa[1] - 4) < 0.02 and abs(fa[1]) < 1e-5

NMAX = 1200
def total(r):
    """rho, K, shell densities: explicit sum plus tail quadratic in 1/n^2"""
    r = np.atleast_1d(np.asarray(r, float))
    n = np.arange(1, NMAX+1)[:, None]
    out = []
    parts = scaled_shell(n, r[None, :])
    for F, F0 in zip(parts, limit_shell(r)):
        e1, e2 = 1/NMAX**2, 4/NMAX**2
        d1, d2 = (F[-1]-F0)/e1, (F[NMAX//2-1]-F0)/e2
        f2 = (d2-d1)/(e2-e1); f1 = d1 - f2*e1
        out.append(np.sum(F/n**3.0, axis=0) + F0*sf.zeta(3, NMAX+1)
                   + f1*sf.zeta(5, NMAX+1) + f2*sf.zeta(7, NMAX+1))
    return out[0], out[1], parts[0]/n**3.0

z3, z5 = float(mp.zeta(3)), float(mp.zeta(5))
r0, _, sh = total([0.0, 0.01, 2.0])
part = pi*sh[:, 0].sum()
assert part + 1/(2*(NMAX+1)**2) < z3 < part + 1/(2*NMAX**2)
h = 0.01
assert abs(pi*r0[1] - (z3*(1-2*h+2*h*h) - 2/9*(5*z3+z5)*h**3)) < 1.5*h**4
assert abs((r0[2]-sh[:50, 2].sum())/(limit_shell(2.0)[0]*sf.zeta(3, 51)) - 1) < 2e-3
gx, gw = np.polynomial.legendre.leggauss(16)
xs = 2.0 + gx                        # rho(1) - rho(3) = integral of K/(2 pi x^2)
rA = total([1.0, 3.0])[0]
assert abs(np.sum(gw*total(xs)[1]/(2*pi*xs**2))/(rA[0]-rA[1]) - 1) < 1e-9

# s-wave resolvent
mp.mp.dps = 25
def g(r, E):
    nu = 1/mp.sqrt(-2*E); z = 2*r/nu
    return nu*mp.gamma(1-nu)*mp.whitm(nu, 0.5, z)*mp.whitw(nu, 0.5, z)
rQ = lambda r, E: mp.sqrt(-2/r - 2*E)
g1 = lambda r, E: mp.mpf(5)/32*(2/r**2)**2/rQ(r, E)**7 + (4/r**3)/8/rQ(r, E)**5
r2 = mp.mpf(2); dE = mp.mpf('1e-10')
res = -dE*g(r2, -mp.mpf(1)/18 + dE)
assert abs(res*27/float(scaled_shell(np.array([3]), 2.0)[1][0]) - 1) < 1e-6
E = mp.mpc(0, 0.25)
G0, G1, G2 = (mp.diff(lambda y: g(y, E), r2, k) for k in (0, 1, 2))
assert abs(-2*G0*G2 + G1**2 + 4*rQ(r2, E)**2*G0**2 - 4) < 1e-10
E = mp.mpc(0, 0.5); r = mp.mpf(20)
assert abs(g(r, E) - 1/rQ(r, E) - g1(r, E)) < 0.05*abs(g1(r, E))
action = lambda r, E: mp.quad(lambda w: 2*mp.sqrt(2 + 2*E*w*w), [0, mp.sqrt(r)])
r = mp.mpf(50); s = mp.sqrt(8*r); E = mp.mpc(0, 0.002); pE = mp.sqrt(2/r + 2*E)
assert abs(pE*g(r, E) - (1j - mp.exp(2j*action(r, E) + 0.75j/s))) < 4e-3   # error O(1/s^2)
eps = mp.mpf('1e-3')
assert abs((action(r, eps/r)/s - 1 - eps/6)/eps**2 + 1/40) < 1e-4
assert abs(200*np.angle(sf.hankel1(1, 200.0)*np.exp(-1j*(200-0.75*pi))) - 3/8) < 1e-4
def smooth0(t):                      # t*(Q^(-1/2) - (-2E)^(-1/2)) without cancellation, E = i t^2/2
    A, B = rQ(r2, 0.5j*t*t), t*mp.expjpi(-0.25)
    return (2/r2)*t/(A*B*(A+B))
p2 = mp.sqrt(2/r2)
I0 = mp.re(mp.quad(smooth0, [0, 1, 3, 10, mp.inf]))
assert abs(I0 + p2) < 1e-8
I1 = mp.re(mp.quad(lambda t: t*g1(r2, 0.5j*t*t), [0, 1, 3, 10, mp.inf]))
assert abs(-I1 + 5*p2/(192*r2)) < 1e-10
Ir = 0
edges = [0, 0.5, 1.5, 4, 9, 20]      # cut-off at t = 20 leaves about 2e-6 relative
for lo, hi in zip(edges[:-1], edges[1:]):
    for a_, w_ in zip(gx, gw):
        t = mp.mpf((lo+hi)/2 + a_*(hi-lo)/2); E = mp.mpc(0, t*t/2)
        Ir += w_*(hi-lo)/2*t*mp.re(g(r2, E) - 1/rQ(r2, E))
K_contour = float(-(I0+Ir)/mp.pi); K_sum = total(2.0)[1][0]
assert abs(K_contour/K_sum - 1) < 1e-5

# asymptotic coefficients extracted from the directly summed series
S = np.linspace(30, 60, 80)
rho, K, _ = total(S**2/8)
def fit(y, sm, sn, cs):
    y0 = 30/S
    M = np.array([y0**k for k in sm] + [np.sin(2*S)*y0**k for k in sn]
                 + [np.cos(2*S)*y0**k for k in cs]).T
    cf = np.linalg.lstsq(M, y, rcond=None)[0]
    assert np.max(np.abs(M@cf - y)) < 1e-8
    return cf[0], cf[1]*30.0**sm[1], cf[len(sm)]*30.0**sn[0], cf[len(sm)+len(sn)]*30.0**cs[0]
cK = fit(pi*S*K/4, [0, 2, 4, 6], [2, 4, 6, 8], [1, 3, 5, 7])
cR = fit(pi**2*S**3*rho/16, [0, 2, 4, 6], [2, 4, 6, 8], [3, 5, 7, 9])
for got, want, tol in zip(cK, (1, -5/24, -9/40, 1.5), (1e-6, 2e-3, 2e-3, 1e-4)):
    assert abs(got-want) < tol
for got, want, tol in zip(cR, (2/3, -1/12, -1.5, 141/40), (1e-6, 1e-3, 1e-3, 1e-2)):
    assert abs(got-want) < tol
def four_term(xx):
    s = np.sqrt(8*xx)
    return 16/(pi**2*s**3)*(2/3 - 1/(12*s*s) - 1.5*np.sin(2*s)/s**2 + 141/40*np.cos(2*s)/s**3)

# neutral Thomas-Fermi function chi'' = chi^(3/2)/sqrt(y), variable t = sqrt(y)
rhs = lambda t, y: [2*t*y[1], 2*max(y[0], 0)**1.5, 2*max(y[0], 0)**2.5]
ev0 = lambda t, y: y[0]
ev1 = lambda t, y: y[1]
ev0.terminal = True; ev1.terminal = True
lo, hi = -1.7, -1.5
for _ in range(32):
    mid = (lo+hi)/2
    so = solve_ivp(rhs, [0, 12], [1, mid, 0], method='DOP853', rtol=1e-10, atol=1e-13, events=[ev0, ev1])
    if len(so.t_events[0]): lo = mid
    else: hi = mid
slope = (lo+hi)/2
so = solve_ivp(rhs, [0, 5], [1, slope, 0], method='DOP853', rtol=1e-10, atol=1e-13, dense_output=True)
assert abs(so.y[2, -1]/(-5*slope/7) - 1) < 1e-4      # virial relation

# worked example in SI
q, Z = 2, 50
ke2 = C.e**2/(4*pi*C.epsilon_0)
a = C.hbar**2/(C.m_e*ke2)
assert abs(a/C.physical_constants['Bohr radius'][0] - 1) < 1e-8
b = (9*pi**2/128)**(1/3)*a*Z**(-1/3)
# b makes Poisson's equation dimensionless: 4 pi b^(3/2) r^(3/2) rho_TF = Z
ctf = q*(2*C.m_e*Z*ke2)**1.5/(6*pi**2*C.hbar**3)
assert abs(4*pi*b**1.5*ctf/Z - 1) < 1e-12
unit = q*(Z/a)**3
print(f"q = {q}, Z = {Z}, Z*alpha = {Z*C.alpha:.4f}")
print(f"a = {a:.6e} m, a/Z = {a/Z*1e12:.4f} pm, b = {b*1e12:.4f} pm")
print(f"zeta(3) = {z3:.7f}, zeta(5) = {z5:.7f}")
print(f"rho(0) reduced = {r0[0]:.7f}, times q = {q*r0[0]:.7f}")
print(f"1s share of rho(0) = {sh[0,0]/r0[0]:.5f}")
print(f"q (Z/a)^3 = {unit:.5e} m^-3")
print(f"rho_Z(0), Z=50 = {unit*r0[0]:.5e} m^-3 = {unit*r0[0]*1e-30:.5e} A^-3")
print(f"rho_Z(0), Z=1 = {q*r0[0]/a**3:.5e} m^-3 = {q*r0[0]/a**3*1e-30:.5f} A^-3")
print(f"sqrt(2)/(3 pi^2) = {2**0.5/(3*pi**2):.7f}")
print(f"TF prefactor rho r^(3/2), Z=50 = {ctf:.5e} m^-3/2")
print(f"K(2): shell sum = {K_sum:.6f}, contour = {K_contour:.6f} (reduced)")
print("fit K  [1, s^-2, sin s^-2, cos s^-1]: " + " ".join(f"{v:.5f}" for v in cK))
print("fit rho[1, s^-2, sin s^-2, cos s^-3]: " + " ".join(f"{v:.5f}" for v in cR))
print(f"TF slope chi'(0) = {slope:.6f}")
rs = np.array([1, 2, 5, 10])*1e-12
xv = Z*rs/a
rv, _, shv = total(xv)
for r_, x_, v in zip(rs, xv, rv):
    pF = np.sqrt(2*C.m_e*Z*ke2/r_)
    tf = q*quad(lambda y: 4*pi*y*y, 0, 1)[0]*(pF/C.h)**3
    assert abs(tf/(unit*16/(pi**2*(8*x_)**1.5)*2/3) - 1) < 1e-10
    chi = so.sol(np.sqrt(r_/b))[0]
    print(f"r = {r_*1e12:.0f} pm: x = {x_:.4f}, s = {np.sqrt(8*x_):.4f}, rho reduced = {v:.6e}")
    print(f"  exact {unit*v:.5e}, bare TF {tf:.5e}, 4-term {unit*four_term(x_):.5e} m^-3")
    print(f"  exact/TF = {unit*v/tf:.5f}, exact/4-term = {v/four_term(x_):.5f}")
    print(f"  r/b = {r_/b:.4f}, chi = {chi:.5f}, chi^1.5 = {chi**1.5:.5f}, neutral TF {tf*chi**1.5:.5e} m^-3")
D0 = limit_shell(xv[1])[0]
print(f"r = 2 pm: (J0^2+J1^2)/pi = {D0:.6f} (reduced)")
for N in (1, 2, 3, 5, 10):
    ps = shv[:N, 1].sum()
    assert rv[1] - ps < 1/(2*pi*N*N)
    print(f"  N={N}: sum {unit*ps:.5e}, tail {unit*(rv[1]-ps):.4e}, Bessel tail {unit*D0*sf.zeta(3,N+1):.4e}, bound {unit/(2*pi*N*N):.3e} m^-3")
for x_ in (20.0, 100.0, 400.0):
    v = total(x_)[0][0]
    print(f"x = {x_:.0f}: rho = {v:.7e}, rho/TF = {v*3*pi**2*x_**1.5/2**0.5:.7f}, rho/4-term = {v/four_term(x_):.7f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
q = 2, Z = 50, Z*alpha = 0.3649
a = 5.291772e-11 m, a/Z = 1.0584 pm, b = 12.7171 pm
zeta(3) = 1.2020569, zeta(5) = 1.0369278
rho(0) reduced = 0.3826266, times q = 0.7652532
1s share of rho(0) = 0.83191
q (Z/a)^3 = 1.68708e+36 m^-3
rho_Z(0), Z=50 = 6.45523e+35 m^-3 = 6.45523e+05 A^-3
rho_Z(0), Z=1 = 5.16418e+30 m^-3 = 5.16418 A^-3
sqrt(2)/(3 pi^2) = 0.0477633
TF prefactor rho r^(3/2), Z=50 = 8.77359e+16 m^-3/2
K(2): shell sum = 0.293778, contour = 0.293778 (reduced)
fit K  [1, s^-2, sin s^-2, cos s^-1]: 1.00000 -0.20833 -0.22500 1.50000
fit rho[1, s^-2, sin s^-2, cos s^-3]: 0.66667 -0.08333 -1.50000 3.52500
TF slope chi'(0) = -1.588071
r = 1 pm: x = 0.9449, s = 2.7493, rho reduced = 6.087495e-02
  exact 1.02701e+35, bare TF 8.77359e+34, 4-term 1.20533e+35 m^-3
  exact/TF = 1.17057, exact/4-term = 0.85206
  r/b = 0.0786, chi = 0.90359, chi^1.5 = 0.85893, neutral TF 7.53591e+34 m^-3
r = 2 pm: x = 1.8897, s = 3.8882, rho reduced = 1.644896e-02
  exact 2.77508e+34, bare TF 3.10193e+34, 4-term 2.63766e+34 m^-3
  exact/TF = 0.89463, exact/4-term = 1.05210
  r/b = 0.1573, chi = 0.82853, chi^1.5 = 0.75416, neutral TF 2.33934e+34 m^-3
r = 5 pm: x = 4.7243, s = 6.1477, rho reduced = 4.776293e-03
  exact 8.05801e+33, bare TF 7.84734e+33, 4-term 8.11847e+33 m^-3
  exact/TF = 1.02685, exact/4-term = 0.99255
  r/b = 0.3932, chi = 0.66342, chi^1.5 = 0.54036, neutral TF 4.24035e+33 m^-3
r = 10 pm: x = 9.4486, s = 8.6942, rho reduced = 1.687183e-03
  exact 2.84642e+33, bare TF 2.77445e+33, 4-term 2.85440e+33 m^-3
  exact/TF = 1.02594, exact/4-term = 0.99721
  r/b = 0.7863, chi = 0.48959, chi^1.5 = 0.34257, neutral TF 9.50447e+32 m^-3
r = 2 pm: (J0^2+J1^2)/pi = 0.051633 (reduced)
  N=1: sum 1.22629e+34, tail 1.5488e+34, Bessel tail 1.7601e+34, bound 2.685e+35 m^-3
  N=2: sum 2.13497e+34, tail 6.4011e+33, Bessel tail 6.7124e+33, bound 6.713e+34 m^-3
  N=3: sum 2.43492e+34, tail 3.4016e+33, Bessel tail 3.4861e+33, bound 2.983e+34 m^-3
  N=5: sum 2.63369e+34, tail 1.4139e+33, Bessel tail 1.4281e+33, bound 1.074e+34 m^-3
  N=10: sum 2.73577e+34, tail 3.9307e+32, Bessel tail 3.9416e+32, bound 2.685e+33 m^-3
x = 20: rho = 5.3369411e-04, rho/TF = 0.9994093, rho/4-term = 0.9999301
x = 100: rho = 4.7764152e-05, rho/TF = 1.0000186, rho/4-term = 0.9999971
x = 400: rho = 5.9701820e-06, rho/TF = 0.9999622, rho/4-term = 1.0000000
ALL CHECKS PASSED
```
